# The barrier to dissociative electron transfer from Morse and repulsive curves

## Definitions and conventions

The reaction is the concerted cleavage

\[
\mathrm{RX}+e^-\longrightarrow \mathrm{R}^{\bullet}+\mathrm{X}^- ,
\]

in which the electron arrives and the R–X bond breaks in one step, with no intermediate radical anion. Energies are in eV and lengths in nm. The symbols are:

- \(y\): stretch of the R–X bond from its equilibrium length in RX.
- \(D\), \(\beta\): depth and exponent of the Morse curve of RX.
- \(x\): solvent coordinate, 0 for solvent in equilibrium with the reactant and 1 for solvent in equilibrium with the product.
- \(\lambda\): solvent reorganisation energy.
- \(G\): free energy of the separated products minus that of the reactants, negative for a downhill reaction.
- \(S=\lambda+D\), and \(B\): the barrier measured from the reactant minimum.

At an electrode the electron is first taken from the Fermi level. Then \(G=e(E-E^0)\), with \(e>0\), \(E\) the electrode potential and \(E^0\) the standard potential of the reaction. A more negative potential makes \(G\) more negative. Work needed to bring the reactant to the electrode, and the entropy the fragments gain by wandering apart, are not part of the two curves. The standard potential refers to separated species in the bulk solution, so where either contribution matters a correction is needed.

The claim to be established is

\[
B=\frac{\lambda+D}{4}\left(1+\frac{G}{\lambda+D}\right)^2 .
\]

One quarter of the summed energies is thus the barrier at \(G=0\), called the intrinsic barrier. At other driving forces the second factor matters.

## Entry 1: the solvent alone

Suppose first that no bond breaks. Let the solvent respond linearly to charge, so that its free energy is quadratic in a collective coordinate \(q\), with the same force constant \(k\) before and after transfer:

\[
U_R=\tfrac12 kq^2,\qquad U_P=G+\tfrac12 k(q-q_0)^2 .
\]

Set \(x=q/q_0\) and \(\lambda=\tfrac12kq_0^2\). Then

\[
U_R=\lambda x^2,\qquad U_P=G+\lambda(1-x)^2 .
\]

Here \(\lambda\) is the cost of forcing the solvent into the product's arrangement while the reactant's charge is still present.

The solvent is slow compared with the electron, so the electron transfers where the two energies are equal. Expanding \((1-x)^2=1-2x+x^2\) and cancelling \(\lambda x^2\) gives

\[
0=G+\lambda(1-2x)\quad\Rightarrow\quad x=\tfrac12\left(1+\frac G\lambda\right),
\]

and the energy there is

\[
\lambda x^2=\frac{\lambda}{4}\left(1+\frac G\lambda\right)^2 .
\]

**Limit.** For \(G=0\) the crossing is halfway between the minima. A parabola climbed halfway costs \((1/2)^2\) of its value at full displacement, which is the origin of the quarter.

## Entry 2: the bond alone

Now freeze out the solvent and let the bond break. The reactant has the Morse curve

\[
V_R(y)=D\left(1-e^{-\beta y}\right)^2
=D\left(e^{-2\beta y}-2e^{-\beta y}+1\right).
\]

The first term is repulsion, the second is bonding attraction, and the constant puts the minimum at zero. In the product the added electron occupies an antibonding orbital. The model assumes that this removes the attraction and leaves the repulsion unchanged:

\[
V_P(y)=D\,e^{-2\beta y}.
\]

This is a physical assumption, not a consequence of the Morse form. It fixes both the height and the steepness of the product curve, and Entry 6 relaxes it.

These curves are far from parabolic in \(y\). Define instead

\[
Y=1-e^{-\beta y},\qquad e^{-\beta y}=1-Y .
\]

As \(y\) runs from compression to infinite stretch, \(Y\) rises steadily from negative values towards 1. Substitution, without any small-stretch approximation, gives

\[
V_R=DY^2,\qquad V_P=D(1-Y)^2 .
\]

The bond problem has become the solvent problem, with \(D\) in place of \(\lambda\). At \(y=0\) the product curve stands at \(V_P=D\) above its separated fragments, so the bond energy plays the part of a reorganisation energy. Equating \(DY^2\) with \(G+D(1-Y)^2\) gives

\[
Y=\tfrac12\left(1+\frac GD\right),\qquad
V_R=\frac D4\left(1+\frac GD\right)^2 .
\]

**Limit.** At \(G=0\), \(Y=1/2\), hence \(e^{-\beta y}=1/2\) and \(y=\ln 2/\beta\). The crossing lies at a finite stretch although the product minimum lies at infinity. The barrier is \(D/4\), not \(D\), because the electron transfers long before the bond is fully broken.

## Entry 3: solvent and bond together

Take \(\lambda\) to be independent of the stretch and add the two contributions:

\[
U_R=\lambda x^2+DY^2,
\]
\[
U_P=G+\lambda(1-x)^2+D(1-Y)^2 .
\]

There is now a whole line of crossings. Setting \(U_R=U_P\) and cancelling the squares,

\[
0=G+\lambda(1-2x)+D(1-2Y),
\]

or

\[
2\lambda x+2DY=S+G. \tag{1}
\]

The barrier is the lowest value of \(U_R\) on this line. With a multiplier \(2\mu\), make

\[
\lambda x^2+DY^2-2\mu\left[\lambda x+DY-\tfrac12(S+G)\right]
\]

stationary. The derivatives with respect to \(x\) and \(Y\) are

\[
2\lambda x-2\mu\lambda=0,\qquad 2DY-2\mu D=0,
\]

so \(x=Y=\mu\). Equation (1) then gives \(2S\mu=S+G\). Calling the common value \(s\),

\[
s=\tfrac12\left(1+\frac GS\right). \tag{2}
\]

To see that this is the minimum, write any other point of the line as \(x=s+a\), \(Y=s+b\). Equation (1) requires \(\lambda a+Db=0\). Hence

\[
\lambda x^2+DY^2
=Ss^2+2s(\lambda a+Db)+\lambda a^2+Db^2
\]
\[
=Ss^2+\lambda a^2+Db^2\ \ge\ Ss^2 .
\]

The minimum is unique, and its energy is

\[
B=Ss^2=\frac{\lambda+D}{4}\left(1+\frac{G}{\lambda+D}\right)^2. \tag{3}
\]

**Is it a pass?** At the reactant minimum \(U_P-U_R=G+S\), and in the product limit \(x=1\), \(Y\to1\) it is \(G-S\). For \(-S<G<S\) these have opposite signs, so every path from reactant to product must meet the crossing line and climb to at least \(B\). The straight path \(x=Y\) needs no more. Along it \(U_R=Sx^2\) rises to \(B\) at \(x=s\), after which \(U_P=G+S(1-x)^2\) falls.

**Limits.** \(D\to0\) returns Entry 1 and \(\lambda\to0\) returns Entry 2. At \(G=0\), \(B=(\lambda+D)/4\). The reverse barrier is

\[
B-G=\frac S4\left(1+\frac{2G}{S}+\frac{G^2}{S^2}-\frac{4G}{S}\right)
=\frac S4\left(1-\frac GS\right)^2 ,
\]

as exchanging the two states and the sign of \(G\) requires.

At \(G=S\) the reverse barrier vanishes and \(s=1\), which means infinite stretch. For \(G\ge S\) there is no lowest crossing at finite \(y\). For \(G<-S\) a lowest crossing exists with \(s<0\), on the compressed side of the bond, but it no longer separates reactant from product in the sense above.

**Test.** Equation (3) was compared with a direct numerical search along the crossing line in the physical coordinate \(y\), where the curves are not parabolas. Three sets of \((\lambda,D,\beta)\) were used, with \(G\) from \(-1.3S\) to \(0.85S\). The largest difference was \(9\times10^{-16}\) eV, which is rounding error. At \(G=1.1S\) the crossing energy fell steadily with stretch over the range searched, as the upper limit demands.

## Entry 4: numbers for a carbon–bromine bond

Consider the cathodic cleavage of a C–Br bond in a polar solvent. Round, roughly typical parameters are

\[
D=2.9\ \text{eV},\quad \lambda=1.0\ \text{eV},\quad \beta=17\ \text{nm}^{-1},
\]

with \(T=298.15\) K, so \(kT=0.0257\) eV. The sum is \(S=3.9\) eV, and the intrinsic barrier is

\[
\frac{1.0}{4}+\frac{2.9}{4}=0.250+0.725=0.975\ \text{eV}
\]

(94 kJ/mol). The bond supplies about three quarters of it. The crossing is at \(y=\ln2/17=0.041\) nm.

Now drive the reaction with \(G=-1.0\) eV:

\[
s=\tfrac12\left(1-\frac{1.0}{3.9}\right)=0.372,
\]
\[
B=3.9\times0.372^2=0.54\ \text{eV}
\]

(52 kJ/mol). The stretch at the crossing follows from \(e^{-\beta y}=1-s\):

\[
y=-\frac{\ln(1-0.372)}{17}=0.027\ \text{nm}.
\]

The bond's share of the barrier is \(Ds^2=0.40\) eV and the solvent's is \(\lambda s^2=0.14\) eV. Their ratio is \(D/\lambda\) at every driving force, because both coordinates have advanced by the same fraction \(s\).

The response to potential is the transfer coefficient

\[
\alpha=\frac{dB}{dG}
=\frac S4\cdot2\left(1+\frac GS\right)\frac1S
=\tfrac12\left(1+\frac GS\right)=s .
\]

Here \(\alpha=0.37\). If the rate is a constant prefactor times \(e^{-B/kT}\), a tenfold increase needs a potential change of

\[
\frac{kT\ln10}{e\alpha}=\frac{0.0257\times2.303}{0.372}\ \text{V}=0.159\ \text{V},
\]

a local Tafel slope of 159 mV per decade. It is local because \(\alpha\) falls as the drive grows: the barrier is 0.74 eV at \(G=-0.5\) eV and 0.37 eV at \(G=-1.5\) eV, so the second half-volt beyond \(-0.5\) eV gains less than the first.

## Entry 5: does thermal motion select this crossing?

A rate is a thermal average over all crossings, not an evaluation at one point. Treat bond and solvent classically and let the electronic coupling be weak. At fixed \(y\) the gap is

\[
U_P-U_R=\lambda(1-2x)+G+V_P(y)-V_R(y).
\]

The solvent weight \(e^{-\lambda x^2/kT}\) gives \(x\) zero mean and variance \(kT/2\lambda\). The gap therefore has mean

\[
m(y)=\lambda+G+V_P(y)-V_R(y)
\]

and variance \((2\lambda)^2kT/2\lambda=2\lambda kT\). The probability density of zero gap is proportional to \(e^{-m^2/4\lambda kT}\). Including the Boltzmann weight of the bond, the rate is proportional to

\[
\int dy\,\exp\left\{-\frac1{kT}\left[V_R(y)+\frac{m(y)^2}{4\lambda}\right]\right\},
\]

divided by the reactant's bond integral \(\int dy\,e^{-V_R/kT}\), with both integrals cut off at a finite stretch well beyond the crossing, since neither integrand vanishes at infinity. Zero gap means \(x=m/2\lambda\), so the bracket is \(V_R+\lambda x^2\), the energy on the crossing line. At low temperature the integral is dominated by its minimum, \(B\).

**Test.** Numerical averages at \(kT=0.0020\) and \(0.0021\) eV, for the parameters of Entry 4, give an activation energy of 0.5391 eV. The searched barrier is 0.5391 eV. The averages leave out the normalisation of the gap density, which is proportional to \(T^{-1/2}\); including it would lower the activation energy by \(kT/2\), about 0.001 eV here.

## Entry 6: relaxing the product curve

**Attraction between the fragments.** In a solvent cage the radical and the anion may attract weakly. Let the well depth be \(A<D\), with \(G\) still referring to separated fragments, and take

\[
V_P=D e^{-2\beta y}-2\sqrt{DA}\,e^{-\beta y}.
\]

Completing the square,

\[
V_P=\left(\sqrt D\,e^{-\beta y}-\sqrt A\right)^2-A .
\]

Its minimum is \(-A\), as intended. With \(w=\sqrt D\,Y\) one has \(\sqrt D\,e^{-\beta y}=\sqrt D-w\), so

\[
V_R=w^2,\qquad
V_P=\left(\sqrt D-\sqrt A-w\right)^2-A .
\]

These are again equal parabolas. Their separation is \(\sqrt D-\sqrt A\) instead of \(\sqrt D\), and the product is lowered by \(A\). The algebra of Entry 3 therefore holds with

\[
D\to D_A=\left(\sqrt D-\sqrt A\right)^2,\qquad G\to G-A .
\]

For small \(A\), \(D_A\approx D-2\sqrt{DA}\). In this assumed form the square root makes even a shallow well important. For \(A=0.05\) eV,

\[
D_A=(1.703-0.224)^2=2.19\ \text{eV},
\]
\[
B=\frac{3.19}{4}\left(1-\frac{1.05}{3.19}\right)^2=0.36\ \text{eV}.
\]

A well of 0.05 eV goes with a barrier lower by 0.18 eV. The well depth alone does not explain this: lowering the whole product curve by 0.05 eV would remove only about \(0.372\times0.05=0.02\) eV. The effect comes from the inward reach of the assumed attractive term, \(-2\sqrt{DA}\,e^{-\beta y}\), which is already \(-0.48\) eV at the original crossing, far inside the well minimum at 0.12 nm; \(0.372\times0.48=0.18\) eV accounts for the drop. An attraction of the same depth that acts only at larger stretch would change the barrier much less. For \(A=0.02\) and \(0.10\) eV the barriers are 0.43 and 0.28 eV. The limit \(A\to0\) recovers equation (3).

**A different repulsion.** Let \(V_P\) change by a small \(\delta V\) at the crossing. Since \(B\) is already a minimum along the crossing line, the shift of the crossing point does not contribute at first order. The change then acts like a change in \(G\), and

\[
\delta B\approx\alpha\,\delta V .
\]

At the driven crossing \(V_P=2.9\,(1-0.372)^2=1.14\) eV. Raising the repulsion by 20% should therefore add about \(0.372\times0.2\times1.14=0.085\) eV. The full search gives 0.62 eV instead of 0.54 eV, an increase of 0.08 eV; lowering it by 20% gives 0.45 eV. With the height fixed, making the exponent 20% smaller or larger gives 0.63 or 0.47 eV. A steeper product curve has fallen further by the time the crossing is reached, so its barrier is lower.

## Entry 7: relaxing the treatment of the electron

**Electronic coupling.** A constant coupling \(H\) mixes the states, and the lower surface is

\[
U_-=\frac{U_R+U_P}{2}-\sqrt{\left(\frac{U_R-U_P}{2}\right)^2+H^2}.
\]

A sideways displacement \((a,b)\) from the line \(x=Y\), with \(\lambda a+Db=0\), adds the same energy \(\lambda a^2+Db^2\) to \(U_R\) and to \(U_P\), and hence to \(U_-\). The pass therefore stays on that line. With \(x=Y=s+\delta\), substitution of the two parabolas gives

\[
\frac{U_R+U_P}{2}=B+G\delta+S\delta^2,\qquad
\frac{U_R-U_P}{2}=S\delta .
\]

Near the crossing \(\delta\) is of order \(H/S\), so \(S\delta^2\) is of second order in \(H\). Maximising \(G\delta-\sqrt{S^2\delta^2+H^2}\) gives \(-H\sqrt{1-G^2/S^2}\). The barrier is therefore lowered by approximately \(H\sqrt{1-G^2/S^2}\), which is close to \(H\) when \(|G|\) is well below \(S\). For an assumed \(H=0.05\) eV the estimate is 0.048 eV; the numerical maximum, measured from the lowered reactant minimum, gives a barrier of 0.49 eV.

**Many electrode levels.** An electron at energy \(\varepsilon\) above the Fermi level has driving energy \(G-\varepsilon\). Its barrier is lower by about \(\alpha\varepsilon\), but such levels are rarely occupied. With \(u=\varepsilon/kT\), a constant density of states and constant coupling, the sum over levels, divided by the rate from filled levels of total width \(kT\) that all have the Fermi-level barrier \(B\), is approximately

\[
\int_{-\infty}^{\infty}\frac{e^{\alpha u}}{1+e^u}\,du
=\int_0^\infty\frac{t^{\alpha-1}}{1+t}\,dt
=\frac{\pi}{\sin\pi\alpha},
\]

where \(t=e^u\). This is 3.4 for \(\alpha=0.372\). Keeping the quadratic barrier gives 3.34. The transfer coefficient moves from 0.372 to 0.376, because the mean contributing level lies 0.032 eV below the Fermi level. For this example, taking all electrons from the Fermi level alters mainly the prefactor.

## Entry 8: a quantum bond

For a reduced mass \(M=13\) u, close to that of a methyl group against bromine, the small-vibration quantum is

\[
\hbar\omega=\hbar\beta\sqrt{\frac{2D}{M}}=0.073\ \text{eV},
\]

since expansion of the Morse curve gives the force constant \(2D\beta^2\). This is nearly \(3kT\), so a classical bond is questionable. Keep the solvent classical and replace the bond average of Entry 5 by

\[
\sum_{v,n}p_v\,|\langle n|v\rangle|^2
\exp\left[-\frac{(\lambda+G+E_n-E_v)^2}{4\lambda kT}\right].
\]

Here \(v\) labels bound Morse states with thermal populations \(p_v\), and \(n\) labels states of the repulsive curve. The energies \(E_v\) are measured from the reactant minimum and \(E_n\) from the separated fragments; \(G\) is the difference between these two levels and does not itself contain the zero-point energy. The overlaps include zero-point motion and penetration beyond the classical turning points.

The quantum average is 5.9 times the classical one, equivalent to a barrier lower by \(kT\ln5.9=0.046\) eV. With the mass multiplied by nine and the curves held fixed, the ratio falls to 1.23, moving towards the classical limit as it should.

## Entry 9: the model beside a real cathode

The chosen \(D\), \(\lambda\) and \(\beta\) are rough values for an alkyl bromide, and the barrier of 0.54 eV is a model result, not a measurement. At the sizes assumed for the departures examined, fragment attraction in the Morse form of Entry 6 moves it most: by 0.11 to 0.25 eV for wells of 0.02 to 0.10 eV. This ranking depends on those sizes; by the estimate of Entry 7, a coupling of 0.2 eV instead of 0.05 eV would lower the pass by about 0.19 eV. That size depends on how far the attraction reaches in towards the crossing, not on the well depth alone. At fixed prefactor, the 0.18 eV found for \(A=0.05\) eV changes the rate about a thousandfold. An error of 0.1 eV in \(G\), from the potential drop in the double layer or from fragment entropy, moves the barrier by about 0.04 eV. These are separate sensitivities; they overlap and should not be added to make a corrected barrier.

Two situations lie outside the model. If the metal binds the organic fragment or the bromide, the product curve belongs to an adsorbed species and may bear little resemblance to the Morse repulsion. If RX can hold the electron as a radical anion, as many aryl halides can, transfer and cleavage are separate steps with separate barriers. Equation (3) is meant for an alkyl halide that cleaves in one step, without adsorption and without a radical anion on the way, and, for the sizes of the departures assumed here and with \(\lambda\) and \(D\) held fixed, the largest changes in its barrier come from the shape of the product curve at a stretch of a few hundredths of a nanometre. The numerical output gives the values behind these comparisons.

## Computed results

```
solvent reorganisation energy 1.00 eV
bond energy 2.90 eV
Morse exponent 17.0 1/nm
reduced mass 13.0 u
temperature 298.15 K
thermal energy kT 0.02569 eV
driving free energy G -1.00 eV
sum S 3.90 eV
solvent quarter 0.2500 eV
bond quarter 0.7250 eV
intrinsic barrier, searched 0.9750 eV
intrinsic barrier 94.1 kJ/mol
stretch at crossing, G=0 0.0408 nm
driven barrier, searched 0.5391 eV
driven barrier, formula 0.5391 eV
driven barrier 52.0 kJ/mol
stretch at driven crossing 0.0273 nm
bond share of barrier 0.4009 eV
solvent share of barrier 0.1382 eV
transfer coefficient 0.3718 (no unit)
Tafel slope 159.1 mV/decade
largest search-formula error 8.9e-16 eV
barrier at G=-0.5 eV: 0.7410 eV
barrier at G=-1.5 eV: 0.3692 eV
barrier, attraction 0.02 eV: 0.4252 eV
barrier, attraction 0.05 eV: 0.3586 eV
barrier, attraction 0.10 eV: 0.2842 eV
barrier, height x0.8, exponent x1.0: 0.4472 eV
barrier, height x1.2, exponent x1.0: 0.6185 eV
barrier, height x1.0, exponent x0.8: 0.6307 eV
barrier, height x1.0, exponent x1.2: 0.4694 eV
assumed electronic coupling 0.050 eV
barrier with coupling 0.4917 eV
transfer coefficient, all levels 0.3759 (no unit)
mean electron level from Fermi -0.0320 eV
level-sum factor, per kT 3.344 (no unit)
barrier rise for G higher by 0.1 eV: 0.0378 eV
cold classical activation energy 0.5391 eV
bond vibration quantum 0.0734 eV
quantum/classical bond rate ratio 5.90 (no unit)
equivalent barrier lowering 0.0456 eV
same ratio, mass x9 1.235 (no unit)
```
